# Wilke's effective diffusivity from the Stefan-Maxwell equations for stagnant gases: a numerical check

```python
"""
Result under test: species 1 diffusing through stagnant gases j obeys
    N1 = -c Dm dx1/dz + x1 * (sum of all fluxes),
    Dm = (1 - x1) / sum_j (x_j / D_1j)        (Wilke's formula),
exactly at each point, as a consequence of the Stefan-Maxwell equations
    dx_i/dz = sum_j (x_i N_j - x_j N_i) / (c D_ij).
Symbols: x mole fraction, N molar flux, c total molar concentration,
D_ij binary diffusivity, z height above the liquid, L column length,
u = N1/c molar velocity. Lengths in cm and times in s unless stated.
Example: SiCl4 evaporating through a column of stagnant H2 and N2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def stefan_maxwell_gradients(x, flux_over_c, D):
    """All mole-fraction gradients from the full pairwise sum."""
    n = len(x)
    grad = np.zeros(n)
    for i in range(n):
        for j in range(n):
            if i != j:
                grad[i] += (x[i]*flux_over_c[j] - x[j]*flux_over_c[i])/D[i, j]
    return grad


def wilke(x_stagnant, D1):
    """Wilke diffusivity; x_stagnant are true mole fractions (sum = 1-x1)."""
    return np.sum(x_stagnant)/np.sum(x_stagnant/D1)


def diffusivity_with_fluxes(x, ratios, D1):
    """Effective diffusivity of species 0 when flux_j = ratios_j * flux_0."""
    top = 1 - x[0]*(1 + np.sum(ratios))
    return top/np.sum((x[1:] - x[0]*ratios)/D1)


def film_velocity(x_surface, y_top, D1, L):
    """u = N1/c for x1 = x_surface at z=0 and x1 = 0 at z=L."""
    def excess(u):
        return np.sum(y_top*np.exp(-u*L/D1)) - (1 - x_surface)
    upper = -1.01*np.max(D1)*np.log(1 - x_surface)/L
    return brentq(excess, 0.0, upper, xtol=1e-16, rtol=1e-13)


def profile(z, u, y_top, D1, L):
    return y_top*np.exp(-u*(L - z)/D1)


# ---- local formula against the full pairwise equations, random mixtures ----
rng = np.random.default_rng(7)
worst_local = 0.0
for _ in range(200):
    x = rng.dirichlet(np.ones(5))
    D = rng.uniform(0.05, 1.0, (5, 5))
    D = (D + D.T)/2
    for ratios in (np.zeros(4), rng.uniform(-0.5, 0.5, 4)):
        flux = np.concatenate(([1.0], ratios))
        slope = stefan_maxwell_gradients(x, flux, D)[0]
        drift_free = flux[0] - x[0]*flux.sum()
        if np.any(ratios):
            # compare slopes, which stay regular if a denominator vanishes
            predicted = -np.sum((x[1:] - x[0]*ratios)/D[0, 1:])
            assert abs(slope - predicted) < 1e-10*(1 + abs(slope))
            if abs(slope) > 0.1:
                d_def = -drift_free/slope
                d_formula = diffusivity_with_fluxes(x, ratios, D[0, 1:])
                assert abs(d_def - d_formula) < 1e-9
        else:
            d_def = -drift_free/slope
            err = abs(d_def/wilke(x[1:], D[0, 1:]) - 1)
            worst_local = max(worst_local, err)
assert worst_local < 1e-10

# ---- example inputs (rough typical values for SiCl4, H2, N2) ----
T = 298.0                      # K
p_torr = 760.0
p_vap_torr = 240.0             # vapour pressure of the liquid
L = 10.0                       # cm
D1 = np.array([0.33, 0.075])   # cm2/s: SiCl4-H2, SiCl4-N2
D_H2_N2 = 0.78                 # cm2/s
y_top = np.array([0.5, 0.5])   # H2, N2 in the sweep gas
M = np.array([169.9, 2.016, 28.01])  # g/mol: SiCl4, H2, N2
latent = 30e3                  # J/mol
k_liquid = 0.10                # W/(m K)
depth_liquid = 2e-3            # m
rho_liquid = 1.5               # g/cm3
B_virial = -1500e-6            # m3/mol, SiCl4 vapour

pressure = p_torr*const.torr
c_si = pressure/(const.R*T)    # mol/m3
c = c_si*1e-6                  # mol/cm3
x_s = p_vap_torr/p_torr
u = film_velocity(x_s, y_top, D1, L)
flux = c*u                     # mol/(cm2 s)


# ---- independent transient solution with every pair diffusivity ----
def transient(D_cc, cells=40, t_end=14400.0):
    """Carriers start everywhere and may leave only through the top."""
    h = L/cells
    dH, dN = D1

    def surface_velocity(first):
        def excess(v):
            a = h*v/(4*D1)
            return np.sum(first*(1 - a)/(1 + a)) - (1 - x_s)
        return brentq(excess, -2*D1.min()/h, 4*D1.max()/h,
                      xtol=1e-15, rtol=1e-14)

    def carrier_fluxes(xc):
        v = surface_velocity(xc[:, 0])
        mean = np.column_stack(((xc[:, 1:] + xc[:, :-1])/2,
                                (xc[:, -1] + y_top)/2))
        grad = np.column_stack(((xc[:, 1:] - xc[:, :-1])/h,
                                (y_top - xc[:, -1])/(h/2)))
        xH, xN = mean
        x1 = 1 - xH - xN
        aH = (xH + x1)/dH + xN/D_cc
        aN = (xN + x1)/dN + xH/D_cc
        bH = xH/D_cc - xH/dH
        bN = xN/D_cc - xN/dN
        rH = xH*v/dH - grad[0]
        rN = xN*v/dN - grad[1]
        det = aH*aN - bH*bN
        return v, np.array([(rH*aN + bH*rN)/det, (rN*aH + bN*rH)/det])

    def rate(t, state):
        _, f = carrier_fluxes(state.reshape(2, cells))
        f = np.column_stack((np.zeros(2), f))   # liquid takes no carrier
        return (-(f[:, 1:] - f[:, :-1])/h).ravel()

    start = np.repeat(y_top, cells)
    sol = solve_ivp(rate, (0, t_end), start, method="BDF",
                    rtol=1e-6, atol=1e-9)
    assert sol.success
    history = np.array([surface_velocity(s.reshape(2, cells)[:, 0])
                        for s in sol.y.T])
    final = sol.y[:, -1].reshape(2, cells)
    v, f = carrier_fluxes(final)
    off = np.where(abs(history/history[-1] - 1) > 0.01)[0]
    settle = sol.t[off[-1] + 1]
    z_mid = (np.arange(cells) + 0.5)*h
    return v, np.max(abs(f))/v, final, z_mid, settle


v_sim, carrier_leak, x_sim, z_sim, settle_time = transient(D_H2_N2)
v_sim10, leak10, _, _, _ = transient(10*D_H2_N2)
x_exact = np.array([profile(z, u, y_top, D1, L) for z in z_sim]).T
profile_error = np.max(abs(x_sim - x_exact))
# second-order grid of 40 cells: errors of order 1e-4 are expected
assert abs(v_sim/u - 1) < 1e-3
assert abs(v_sim10/u - 1) < 1e-3
assert max(carrier_leak, leak10) < 1e-3
assert profile_error < 1e-3

# ---- drift of the weights, bracketing, film average ----
D4 = np.array([0.9, 0.4, 0.2, 0.07])
y4 = np.array([0.1, 0.4, 0.3, 0.2])
u4 = film_velocity(0.5, y4, D4, L)
for z in (1.0, 5.0, 9.0):
    dz = 1e-3
    lhs = (1/wilke(profile(z + dz, u4, y4, D4, L), D4)
           - 1/wilke(profile(z - dz, u4, y4, D4, L), D4))/(2*dz)
    w = profile(z, u4, y4, D4, L)
    w = w/w.sum()
    variance = np.sum(w/D4**2) - np.sum(w/D4)**2
    assert abs(lhs/(u4*variance) - 1) < 1e-5

D_bottom = wilke(profile(0.0, u, y_top, D1, L), D1)
D_top = wilke(y_top, D1)
log_term = -np.log(1 - x_s)
D_film = u*L/log_term
u_top, u_bottom = D_top*log_term/L, D_bottom*log_term/L
assert u_top < u < u_bottom


def wilke_at_log(q):
    """Wilke value where ln(1-x1) = q, located on the profile by a root."""
    z = brentq(lambda s: np.log(profile(s, u, y_top, D1, L).sum()) - q,
               -1.0, L + 1.0)
    return wilke(profile(z, u, y_top, D1, L), D1)


integral = quad(wilke_at_log, -log_term, 0.0)[0]
assert abs(integral/(u*L) - 1) < 1e-7

var_top = np.sum(y_top/D1**2) - np.sum(y_top/D1)**2
x_dilute = 1e-3
u_dilute = film_velocity(x_dilute, y_top, D1, L)
dilute_shift = u_dilute*L/(-np.log(1 - x_dilute))/D_top - 1
dilute_formula = x_dilute*D_top**2*var_top/2
assert abs(dilute_shift/dilute_formula - 1) < 0.01

u_mean_D = (D_top + D_bottom)/2*log_term/L
u_arith = np.sum(y_top*D1)*log_term/L
u_no_drift = D_top*x_s/L


# ---- neglected effects for the example's numbers ----
def cooled_state(Ts):
    xs = x_s*np.exp(-latent/const.R*(1/Ts - 1/T))
    n_si = c*film_velocity(xs, y_top, D1, L)*1e4      # mol/(m2 s)
    return xs, n_si


T_surface = brentq(lambda Ts: cooled_state(Ts)[1]*latent
                   - k_liquid*(T - Ts)/depth_liquid, T - 30, T - 1e-6)
x_cooled, flux_cooled_si = cooled_state(T_surface)
cooling_change = flux_cooled_si*1e-4/flux - 1
heat_flux = flux_cooled_si*latent

# thermodynamic factor 1 + x dln(phi)/dx with only the SiCl4 virial term
b = B_virial*pressure/(const.R*T)
nonideal = 2*x_s*(1 - x_s)*b


def log_phi(xv):
    """Fugacity coefficient from the residual Gibbs energy n1^2 b/n."""
    e = 1e-5
    def g(n1):
        return n1**2*b/(n1 + 1 - xv)
    return (g(xv + e) - g(xv - e))/(2*e)


slope_phi = (log_phi(x_s + 1e-3) - log_phi(x_s - 1e-3))/2e-3
assert abs(x_s*slope_phi/nonideal - 1) < 1e-4

gravity_term = M[0]*1e-3*const.g*L*1e-2/(const.R*T)
heights = np.linspace(0, L, 201)
density = []
for z in heights:
    xc = profile(z, u, y_top, D1, L)
    density.append(c_si*((1 - xc.sum())*M[0] + xc @ M[1:])*1e-3)
density = np.array(density)
assert np.all(np.diff(density) < 0)     # heavy gas below: no ordinary overturning
recession = flux*M[0]/rho_liquid*3600*10   # mm/h
level_fall = recession*settle_time/3600

# ---- reacting wafer: SiCl4 + 2 H2 -> Si + 4 HCl, carriers not stagnant ----
x_w = np.array([0.01, 0.97, 0.02])       # SiCl4, H2, HCl
D_w = np.array([5.0, 1.0])               # cm2/s, rough, near 1400 K
r_w = np.array([2.0, -4.0])
D_pairs = np.array([[1, 5.0, 1.0], [5.0, 1, 8.0], [1.0, 8.0, 1]])
f_w = np.concatenate(([1.0], r_w))
slope_w = stefan_maxwell_gradients(x_w, f_w, D_pairs)[0]
D_w_true = -(1 - x_w[0]*f_w.sum())/slope_w
D_w_wilke = wilke(x_w[1:], D_w)
assert abs(D_w_true/diffusivity_with_fluxes(x_w, r_w, D_w) - 1) < 1e-10
assert abs(D_w_wilke/D_w_true - 1) > 0.05


def pct(value, reference):
    return 100*(value/reference - 1)


print("INPUTS (rough typical values)")
print(f"temperature {T:.0f} K, pressure {p_torr:.0f} Torr")
print(f"SiCl4 vapour pressure {p_vap_torr:.0f} Torr, x_s = {x_s:.4f}")
print(f"column length {L*10:.0f} mm")
print(f"D SiCl4-H2 {D1[0]:.3f}, SiCl4-N2 {D1[1]:.3f} cm2/s")
print(f"D H2-N2 (transient check only) {D_H2_N2:.2f} cm2/s")
print(f"sweep gas: H2 {y_top[0]:.2f}, N2 {y_top[1]:.2f}")
print(f"total concentration c = {c:.4e} mol/cm3")
print("EXACT FILM SOLUTION")
print(f"N1 L/c = {u*L:.5f} cm2/s, ln[1/(1-x_s)] = {log_term:.5f}")
print(f"flux N1 = {flux:.4e} mol/(cm2 s)")
print(f"flux N1 = {flux*M[0]*3.6e6:.1f} mg/(cm2 h)")
for z in (0.0, L/2, L):
    xc = profile(z, u, y_top, D1, L)
    print(f"z={z*10:3.0f} mm: SiCl4 {abs(1-xc.sum()):.4f} H2 {xc[0]:.4f} "
          f"N2 {xc[1]:.4f} D1m {wilke(xc, D1):.4f} cm2/s")
print(f"film-average D = {D_film:.4f} cm2/s")
print("FLUX ERROR OF SHORT CUTS")
print(f"constant D1m from top: {pct(u_top, u):+.1f} %")
print(f"constant D1m from liquid surface: {pct(u_bottom, u):+.1f} %")
print(f"mean of the two end D1m: {pct(u_mean_D, u):+.2f} %")
print(f"arithmetic mean D {np.sum(y_top*D1):.4f} cm2/s: "
      f"{pct(u_arith, u):+.1f} %")
print(f"D1m from top, drift left out: {pct(u_no_drift, u):+.1f} %")
print(f"dilute x_s={x_dilute:.3f}: D_film/D_top-1 = {dilute_shift:.3e}, "
      f"formula {dilute_formula:.3e}")
print("CHECKS")
print(f"random mixtures, largest relative error {worst_local:.1e}")
print(f"transient flux vs exact: {pct(v_sim, u):+.4f} %")
print(f"same, H2-N2 diffusivity x10: {pct(v_sim10, u):+.4f} %")
print(f"largest final carrier flux / N1 = {carrier_leak:.1e}")
print(f"largest mole-fraction profile error {profile_error:.1e}")
print(f"time to settle within 1 % of final flux, rounded up to a solver step: {settle_time:.0f} s")
print("NEGLECTED EFFECTS")
print(f"latent heat {latent/1e3:.0f} kJ/mol, liquid assumed free of convection, k {k_liquid:.2f} W/(m K), "
      f"depth {depth_liquid*1e3:.0f} mm")
print(f"evaporative heat flux {heat_flux:.1f} W/m2, "
      f"surface cooling {T-T_surface:.2f} K")
print(f"cooled surface x_s = {x_cooled:.4f}, "
      f"flux change {100*cooling_change:+.1f} %")
print(f"non-ideality (B = {B_virial*1e6:.0f} cm3/mol): driving force "
      f"{100*nonideal:+.1f} % at surface")
print(f"thermal diffusion scale dT/T = {100*(T-T_surface)/T:.2f} %")
print(f"pressure diffusion scale M g L/(R T) = {gravity_term:.1e}")
print(f"gas density: bottom {density[0]:.2f}, top {density[-1]:.2f} kg/m3")
print(f"liquid density {rho_liquid:.1f} g/cm3, level falls "
      f"{recession:.2f} mm/h")
print(f"settling time x steady rate of level fall = {level_fall:.2f} mm")
print("REACTING WAFER, SiCl4 + 2 H2 -> Si + 4 HCl (local, rough D)")
print(f"x: SiCl4 {x_w[0]:.2f}, H2 {x_w[1]:.2f}, HCl {x_w[2]:.2f}")
print(f"D SiCl4-H2 {D_w[0]:.1f}, SiCl4-HCl {D_w[1]:.1f} cm2/s")
print(f"Wilke {D_w_wilke:.3f}, with true fluxes {D_w_true:.3f} cm2/s, "
      f"Wilke error {pct(D_w_wilke, D_w_true):+.1f} %")
print("every check passed")
```

Output:

```
INPUTS (rough typical values)
temperature 298 K, pressure 760 Torr
SiCl4 vapour pressure 240 Torr, x_s = 0.3158
column length 100 mm
D SiCl4-H2 0.330, SiCl4-N2 0.075 cm2/s
D H2-N2 (transient check only) 0.78 cm2/s
sweep gas: H2 0.50, N2 0.50
total concentration c = 4.0895e-05 mol/cm3
EXACT FILM SOLUTION
N1 L/c = 0.05047 cm2/s, ln[1/(1-x_s)] = 0.37949
flux N1 = 2.0638e-07 mol/(cm2 s)
flux N1 = 126.2 mg/(cm2 h)
z=  0 mm: SiCl4 0.3158 H2 0.4291 N2 0.2551 D1m 0.1455 cm2/s
z= 50 mm: SiCl4 0.1797 H2 0.4632 N2 0.3572 D1m 0.1331 cm2/s
z=100 mm: SiCl4 0.0000 H2 0.5000 N2 0.5000 D1m 0.1222 cm2/s
film-average D = 0.1330 cm2/s
FLUX ERROR OF SHORT CUTS
constant D1m from top: -8.1 %
constant D1m from liquid surface: +9.4 %
mean of the two end D1m: +0.67 %
arithmetic mean D 0.2025 cm2/s: +52.3 %
D1m from top, drift left out: -23.5 %
dilute x_s=0.001: D_film/D_top-1 = 1.984e-04, formula 1.982e-04
CHECKS
random mixtures, largest relative error 6.7e-16
transient flux vs exact: -0.0017 %
same, H2-N2 diffusivity x10: -0.0017 %
largest final carrier flux / N1 = 2.7e-10
largest mole-fraction profile error 1.1e-06
time to settle within 1 % of final flux, rounded up to a solver step: 389 s
NEGLECTED EFFECTS
latent heat 30 kJ/mol, liquid assumed free of convection, k 0.10 W/(m K), depth 2 mm
evaporative heat flux 58.2 W/m2, surface cooling 1.16 K
cooled surface x_s = 0.3012, flux change -6.1 %
non-ideality (B = -1500 cm3/mol): driving force -2.7 % at surface
thermal diffusion scale dT/T = 0.39 %
pressure diffusion scale M g L/(R T) = 6.7e-05
gas density: bottom 2.52, top 0.61 kg/m3
liquid density 1.5 g/cm3, level falls 0.84 mm/h
settling time x steady rate of level fall = 0.09 mm
REACTING WAFER, SiCl4 + 2 H2 -> Si + 4 HCl (local, rough D)
x: SiCl4 0.01, H2 0.97, HCl 0.02
D SiCl4-H2 5.0, SiCl4-HCl 1.0 cm2/s
Wilke 4.626, with true fluxes 4.040 cm2/s, Wilke error +14.5 %
every check passed
```
